\section*{Interaction of two electrons at a vacuum–SiO$_2$ interface}

\section{Problem}

A two-dimensional channel lies on a thick layer of SiO$_2$, with vacuum above it. Two electrons in the channel are $r=10$ nm apart. Take the static dielectric constants $\varepsilon_1=1$ for the vacuum and $\varepsilon_2=3.9$ for the oxide.

\begin{enumerate}
\item Ignore the channel's own polarization at first. Show that the interaction energy has the form
\begin{equation}
V_\infty(r)=\frac{e^2}{4\pi\varepsilon_0\,\kappa\,r},
\label{eq:form}
\end{equation}
and find the constant $\kappa$ in terms of $\varepsilon_1$ and $\varepsilon_2$.
\item Now let the channel be polarizable. Show that the energy still approaches $V_\infty$ at large distance, and find the length that decides what ``large'' means.
\item Evaluate $V_\infty$ at 10 nm.
\end{enumerate}

The two media respond linearly, locally and without delay, and each fills a half-space. In practice they must be much thicker than $r$, because the correction for a finite thickness $d$ falls only as $r/d$. With a conductor under the oxide, the energy at 10 nm is lower by about 2\% for $d=300$ nm and by about 7\% for $d=90$ nm. There is no gate nearby and there are no mobile carriers that could screen. The electrons are point charges in the plane $z=0$, and the channel is a sheet much thinner than $r$. The symbol $e$ is positive, so an electron has charge $-e$.

\section{Hints}

\begin{enumerate}
\item Put one charge at the origin. Does a potential that depends on the distance $R$ alone satisfy the boundary conditions at $z=0$?
\item Gauss's law for $\mathbf D$ fixes the remaining constant. What share of a sphere around the charge lies in each medium?
\item For the channel, resolve the charge into plane waves along the sheet. A sheet polarization $\mathbf P$ (dipole moment per area) carries the bound charge $-\nabla\cdot\mathbf P$ per area. How does this charge behave at long wavelength?
\item To return to real space, write $1/(1+\rho k)=\int_0^\infty e^{-t(1+\rho k)}\,dt$.
\item Before computing the number, find the two energies between which it must lie.
\end{enumerate}

\section{Solution}

\subsection{The bare interface}

Let a charge $q$ sit at the origin, with medium 1 at $z>0$ and medium 2 at $z<0$. Try the same function in both media,
\begin{equation}
\phi=\frac{A}{R},\qquad R=\sqrt{x^2+y^2+z^2}.
\end{equation}
Away from the charge it satisfies Laplace's equation, since $R^2\,d(1/R)/dR=-1$ is constant and its derivative vanishes. It is continuous at $z=0$, so the tangential electric field is continuous too. The normal field is
\begin{equation}
E_z=-\frac{\partial\phi}{\partial z}=\frac{Az}{R^3},
\end{equation}
which is zero at $z=0$. The normal component of $\mathbf D$ therefore vanishes on both sides and is continuous, as it must be where there is no free charge.

The constant $A$ follows from Gauss's law. On a sphere of radius $R$ around the charge, the radial displacement is $\varepsilon_0\varepsilon_1A/R^2$ on the upper half and $\varepsilon_0\varepsilon_2A/R^2$ on the lower half. Each half has the area $2\pi R^2$, so
\begin{equation}
q=2\pi R^2\,\frac{\varepsilon_0\varepsilon_1A}{R^2}+2\pi R^2\,\frac{\varepsilon_0\varepsilon_2A}{R^2}
=2\pi\varepsilon_0(\varepsilon_1+\varepsilon_2)A .
\end{equation}
Solving for $A$ gives
\begin{equation}
\phi=\frac{q}{4\pi\varepsilon_0\kappa R},\qquad
\kappa=\frac{\varepsilon_1+\varepsilon_2}{2}.
\label{eq:kappa}
\end{equation}

No other solution vanishes at infinity. The difference $\psi$ of two solutions would obey $\nabla\cdot(\varepsilon\nabla\psi)=0$ everywhere. Multiplying by $\psi$ and integrating by parts gives $\int\varepsilon|\nabla\psi|^2\,d^3R=0$, because the surface term falls off at least as $1/R$. Hence $\psi$ is constant, and the constant is zero.

The arithmetic mean appears because the two media share the same electric field side by side, as two capacitors in parallel share a voltage. Their displacements add, each weighted by half of the full solid angle. A numerical solution of the layered Poisson equation agrees with this mean to within one part in $10^4$, for $\varepsilon_2=3.9$ and for $\varepsilon_2=12$.

\subsection{From potential to energy}

Hold the first electron, $q=-e$, at the origin and bring the second one in along the plane from far away. The second electron also polarizes the media and feels the field of that polarization. By translation symmetry, the energy of this self-interaction is the same at every point of the plane, so it does not contribute to the work. What remains is the work against the field of the first electron:
\begin{equation}
V_\infty(r)=(-e)\,\phi(r)=(-e)\,\frac{-e}{4\pi\varepsilon_0\kappa r}
=\frac{e^2}{4\pi\varepsilon_0\kappa r}.
\end{equation}
This is Eq.~\eqref{eq:form}. The sign is positive, so the electrons repel. There is no factor $1/2$, because the pair is counted once.

\subsection{The polarizable channel}

Let the sheet respond to the field in its plane with $\mathbf P=\varepsilon_0\chi\mathbf E$. Since $\mathbf P$ is a dipole moment per area, $\chi$ is a length. Consider a free charge per area $\sigma_k e^{i\mathbf k\cdot\mathbf s}$, where $\mathbf s$ is the position in the plane and $k=|\mathbf k|$. Laplace's equation on either side, with decay away from the sheet, gives the potential $\phi_k e^{i\mathbf k\cdot\mathbf s}e^{-k|z|}$. The normal displacements just above and just below the sheet are
\begin{equation}
D_z(0^+)=\varepsilon_0\varepsilon_1k\phi_k,\qquad
D_z(0^-)=-\varepsilon_0\varepsilon_2k\phi_k .
\end{equation}
With $\mathbf E=-\nabla\phi$ in the plane, the bound charge of the sheet is
\begin{equation}
-\nabla\cdot\mathbf P=\varepsilon_0\chi\nabla^2\phi\;\to\;-\varepsilon_0\chi k^2\phi_k .
\end{equation}
The jump of $D_z$ equals the free charge plus this bound charge:
\begin{equation}
\varepsilon_0(\varepsilon_1+\varepsilon_2)k\phi_k=\sigma_k-\varepsilon_0\chi k^2\phi_k .
\end{equation}
Collecting the terms in $\phi_k$ and using $\varepsilon_1+\varepsilon_2=2\kappa$,
\begin{equation}
\phi_k=\frac{\sigma_k}{2\varepsilon_0\kappa k\,(1+\rho k)},\qquad
\rho=\frac{\chi}{2\kappa}.
\label{eq:phik}
\end{equation}
The bound charge in the sheet is then $-\sigma_k\,\rho k/(1+\rho k)$, which vanishes as $k\to0$. The sheet moves charge around near the electron, but the total it induces is zero. This is why it cannot reduce the potential far away, whereas the half-spaces can. The argument needs $\chi$ to stay finite as $k\to0$, as it does for a channel with a band gap. It fails for neutral graphene, which has no gap: there $\chi$ grows as $1/k$, and the sheet adds a constant to $\kappa$ at all distances.

For a point electron at the origin, $\sigma_k=-e$ for every $\mathbf k$. The inverse Fourier transform, multiplied by $-e$, gives the interaction energy
\begin{align}
V(r)&=\frac{e^2}{2\varepsilon_0\kappa}\int\frac{d^2k}{(2\pi)^2}\,
\frac{e^{i\mathbf k\cdot\mathbf r}}{k(1+\rho k)}\nonumber\\
&=\frac{e^2}{4\pi\varepsilon_0\kappa}\int_0^\infty\frac{J_0(kr)}{1+\rho k}\,dk .
\label{eq:hankel}
\end{align}
Here $d^2k=k\,dk\,d\theta$, and the angular integral is $\int_0^{2\pi}e^{ikr\cos\theta}d\theta=2\pi J_0(kr)$, which defines the Bessel function $J_0$.

Hint 4 now leads to integrals of $J_0(kr)e^{-ka}$ with $a=\rho t$. Insert the angular form of $J_0$ and integrate over $k$ first:
\begin{align}
\int_0^\infty J_0(kr)e^{-ka}dk
&=\frac1{2\pi}\int_0^{2\pi}\frac{d\theta}{a-ir\cos\theta}
=\frac1{2\pi}\int_0^{2\pi}\frac{a\,d\theta}{a^2+r^2\cos^2\theta}\nonumber\\
&=\frac{2a}{\pi}\int_0^\infty\frac{du}{a^2u^2+a^2+r^2}
=\frac1{\sqrt{r^2+a^2}} .
\end{align}
The imaginary part dropped out because it changes sign under $\theta\to\pi-\theta$. The second line uses four equal quarter-periods and $u=\tan\theta$. The energy becomes
\begin{equation}
V(r)=V_\infty(r)\,F,\qquad
F=\int_0^\infty\frac{e^{-t}\,dt}{\sqrt{1+(\rho t/r)^2}} .
\label{eq:F}
\end{equation}
In the plane, the electron acts as if its charge were smeared along the normal over a length of order $\rho$. Seen from a distance $r\gg\rho$, the smeared charge looks like a point, and $F\to1$.

To see how fast this happens, expand the root in powers of $\rho t/r$ and use $\int_0^\infty t^ne^{-t}dt=n!$:
\begin{align}
F&=1-\frac12\,2!\,\frac{\rho^2}{r^2}+\frac38\,4!\,\frac{\rho^4}{r^4}-\dots\nonumber\\
&=1-\frac{\rho^2}{r^2}+9\,\frac{\rho^4}{r^4}-\dots
\label{eq:series}
\end{align}
This is a large-distance series, to be cut after a few terms. A firm bound is also available. The function $(1+y)^{-1/2}$ is convex, so it lies above its tangent $1-y/2$, and for $y\geq0$ it is at most 1. With $y=(\rho t/r)^2$, Eq.~\eqref{eq:F} gives
\begin{equation}
0\le 1-F\le\frac{\rho^2}{r^2}.
\label{eq:bound}
\end{equation}
The length that decides what is large is therefore $\rho=\chi/(\varepsilon_1+\varepsilon_2)$. For $r\gg\rho$ the average dielectric constant of the surroundings is all that is needed, and it is in this sense an asymptotic dielectric constant.

\subsection{The number}

The average is
\begin{equation}
\kappa=\frac{1+3.9}{2}=2.45 .
\end{equation}
With $e^2/(4\pi\varepsilon_0)=1439.96$ meV\,nm,
\begin{equation}
V_\infty(10\ \text{nm})=\frac{1439.96\ \text{meV\,nm}}{2.45\times10\ \text{nm}}
=58.8\ \text{meV}\approx59\ \text{meV},
\end{equation}
or $9.4\times10^{-21}$ J. Two digits are as many as the input 3.9 supports.

The result must lie between the energies for a single medium filling all space. These are 144 meV for vacuum and 36.9 meV for oxide, so the check is passed. The mean of these two energies, 90.5 meV, is not the answer. Taking it amounts to averaging $1/\varepsilon$, whereas Gauss's law averages $\varepsilon$.

\section{Variation 1: charges too fast for the ions}

\emph{The oxide's static constant includes the displacement of its ions. What is the energy if the charges move too fast for the ions to follow, but slowly enough for the oxide's electrons to respond fully?}

The geometry is unchanged, so Eq.~\eqref{eq:kappa} still holds, with the constant that belongs to the electronic response alone. Its rough value is $\varepsilon_2=2.1$. Then
\begin{equation}
\kappa=\frac{1+2.1}{2}=1.55,\qquad
V_\infty=\frac{1439.96\ \text{meV\,nm}}{1.55\times10\ \text{nm}}\approx93\ \text{meV}.
\end{equation}
The repulsion is stronger by the factor $2.45/1.55\approx1.6$. This is less than the factor $3.9/2.1\approx1.9$ by which the oxide's constant falls, because the vacuum half contributes the same amount in both cases. The 59 meV found above thus belongs to electrons at rest or moving slowly. Here ``slowly'' means that the ions keep up with the changing field everywhere. The distance $r$ and the frequency of the ionic vibrations do not settle alone how slow that is. A moving charge can leave the ions behind it vibrating, and the field of this wake also depends on how quickly the vibrations are damped. The 93 meV is the opposite limit, in which the ions do not respond at all. Motion alone reaches it only at speeds far above $\omega r$, which is about $2\times10^6$ m/s for a vibration of 130 meV and $r=10$ nm. Electrons in a channel, at $10^5$ to $10^6$ m/s, stay short of it. Between the two regimes a single constant does not suffice, and the frequency dependence of $\varepsilon_2$ is needed.

\section{Variation 2: how far is far enough?}

\emph{A model channel has $\chi=5$ nm and rests on the same oxide, with the static constant. How good is the asymptotic energy at 10 nm, and what happens at shorter distance?}

The screening length is
\begin{equation}
\rho=\frac{5\ \text{nm}}{2\times2.45}=1.02\ \text{nm}.
\end{equation}
At $r=10$ nm, $(\rho/r)^2=0.0104$ and $9(\rho/r)^4=0.0010$. The series \eqref{eq:series} gives
\begin{equation}
F\approx1-0.0104+0.0010=0.9906 ,
\end{equation}
and the full integral gives 0.9904. The energy is 58.2 meV instead of 58.8 meV, which is 1\% below the asymptotic value. The answer of part 3 therefore survives in this model to about the accuracy of its input. A more polarizable channel changes the second digit: for $\chi=9$ nm the reduction is 2.7\% and the energy is 57 meV. The full result at several distances is as follows.

\begin{center}
\begin{tabular}{cccc}
$r$ (nm) & $V_\infty$ (meV) & $V$ (meV) & $F$\\
1 & 588 & 441 & 0.750\\
2 & 294 & 258 & 0.878\\
5 & 117.5 & 113.7 & 0.967\\
10 & 58.8 & 58.2 & 0.990\\
20 & 29.4 & 29.3 & 0.997
\end{tabular}
\end{center}

At 1 nm, where $r\approx\rho$, the channel removes a quarter of the asymptotic energy. There the series is useless, since its third term is already larger than its second, but the integral \eqref{eq:F} still holds within the sheet model. A real channel of finite thickness would need a better model at such distances.

The opposite limit, $r\ll\rho$, shows how different the interaction becomes. Multiply Eq.~\eqref{eq:F} by $1/r$ and integrate by parts, using $\int dt/\sqrt{t^2+c^2}=\operatorname{arsinh}(t/c)$ with $c=r/\rho$:
\begin{equation}
\frac Fr=\frac1\rho\int_0^\infty\frac{e^{-t}dt}{\sqrt{t^2+c^2}}
=\frac1\rho\int_0^\infty e^{-t}\operatorname{arsinh}\frac tc\,dt .
\end{equation}
For small $c$, $\operatorname{arsinh}(t/c)\approx\ln(2t/c)$ over nearly the whole range of $t$. With $\int_0^\infty e^{-t}\ln t\,dt=-\gamma$, where $\gamma\approx0.577$ is Euler's constant,
\begin{equation}
V(r)\approx\frac{e^2}{4\pi\varepsilon_0\kappa\rho}\left[\ln\frac{2\rho}{r}-\gamma\right]
\qquad(r\ll\rho).
\end{equation}
The energy now grows only logarithmically as the electrons approach. The repulsive force, its negative derivative, grows as $1/r$ instead of the usual $1/r^2$. The prefactor contains $\kappa\rho=\chi/2$, so the surroundings enter only through the length $\rho$ inside the logarithm. Close to the electron the channel does most of the screening, and far away the two half-spaces do it. This limit requires the sheet to be thin compared with $r$ as well, so it applies to a channel whose $\rho$ is much larger than its thickness.

The values used here, with more digits, are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
e^2/(4 pi eps0) = 1439.96 meV nm
dielectric constant of vacuum = 1.0
static dielectric constant of oxide = 3.9
average dielectric constant kappa = 2.45
separation r = 10.0 nm
interaction at the interface = 58.77 meV
same interaction = 9.417e-21 J
interaction in vacuum only = 144.00 meV
interaction in oxide only = 36.92 meV
mistaken mean of these two energies = 90.46 meV
channel susceptibility chi = 5.0 nm
channel screening length rho = 1.020 nm
(rho/r)^2 at r = 10 nm: 0.0104
9 (rho/r)^4 at r = 10 nm: 0.0010
r (nm), asymptotic (meV), with channel (meV), ratio:
    1.0    587.74    440.94  0.7502
    2.0    293.87    258.08  0.8782
    5.0    117.55    113.71  0.9673
   10.0     58.77     58.21  0.9904
   20.0     29.39     29.31  0.9975
   50.0     11.75     11.75  0.9996
rough fast dielectric constant of oxide = 2.1
average with the fast value = 1.55
interaction with the fast value = 92.9 meV
\end{verbatim}
